# Threshold definitions on the charge control curve of an nMOS structure

## Statement

Let $Q_I$ be the inversion charge per unit area at the source end of an n-channel MOS structure, $C_{ox}$ the insulator capacitance per unit area, $n$ the slope factor and $\phi_t = kT/q_e$ the thermal voltage, with $q_e$ the elementary charge. Source and body are tied together, and all potentials are measured from the neutral body. The normalised charge and the normalised gate voltage are

$$q=\frac{|Q_I|}{nC_{ox}\phi_t},\qquad v=\frac{V_G-V_{T0}}{n\phi_t}.$$

The threshold voltage $V_{T0}$ is defined as the gate voltage at which $q=1$. Under the premises listed below, charge and gate voltage obey the charge control equation

$$q-1+\ln q = v. \tag{1}$$

The common threshold criteria then take these positions.

1. **Transconductance ratio.** At small drain voltage, $g_m/I_D$ falls to half its weak-inversion limit $1/(n\phi_t)$ at $q=1$, which is $V_G=V_{T0}$.
2. **Curvature.** The second derivative of the inversion charge magnitude, $d^2|Q_I|/dV_G^2$, has its maximum at $q=1/2$. There $g_m/I_D$ is $2/3$ of its limit, and $V_G$ lies $n\phi_t(1/2+\ln 2)$ below $V_{T0}$.
3. **Linear extrapolation.** The tangent to the charge curve at the point with charge $q_t$ reaches zero charge at $V_X=V_{T0}+n\phi_t(\ln q_t-2)$.
4. **Surface potential.** Let $\psi_{sa}$ be the surface potential that the gate would produce if the inversion charge were absent, and $\phi_F$ the Fermi potential of the body. The condition $\psi_{sa}=2\phi_F$ is met at a gate voltage $n\phi_t\,[1+\ln(n/(n-1))]$ below $V_{T0}$.

In normalised form:

| Criterion | Charge $q$ | Position $v$ | $n\phi_t\,g_m/I_D$ |
|---|---|---|---|
| $\psi_{sa}=2\phi_F$ | root of $q\exp q=(n-1)/n$ | $-1-\ln\frac{n}{n-1}$ | $1/(1+q)$ |
| $\psi_s=2\phi_F$ | $(n-1)/n$ | $-\frac1n-\ln\frac{n}{n-1}$ | $n/(2n-1)$ |
| maximum curvature | $1/2$ | $-\frac12-\ln 2$ | $2/3$ |
| half of the $g_m/I_D$ limit | $1$ | $0$ | $1/2$ |
| intercept of the tangent at $q_t$ | root of $q\exp q=q_t\exp(-1)$ | $\ln q_t-2$ | $1/(1+q)$ |

The second row refers to the actual surface potential $\psi_s$, which includes the effect of the inversion charge.

## Premises

**P1. Geometry and body.** The structure is one-dimensional normal to the surface. The body is p-type silicon with a uniform density $N_A$ of fully ionised acceptors and permittivity $\varepsilon_s$. With intrinsic density $n_i$, the Fermi potential is $\phi_F=\phi_t\ln(N_A/n_i)>0$.

**P2. Gate balance.** The flat-band voltage $V_{FB}$ accounts for the work function difference and for fixed insulator charge. The rest of the gate voltage is divided between semiconductor and insulator:

$$V_G-V_{FB}=\psi_s+\frac{|Q_B|+|Q_I|}{C_{ox}}, \tag{2}$$

where $Q_B$ is the depletion charge per unit area.

**P3. Linearised depletion charge.** The depletion approximation gives $|Q_B|=\sqrt{2\varepsilon_s q_eN_A\psi_s}$. This function is replaced by its tangent at $\psi_s=2\phi_F$.

**P4. Electrons.** The electrons follow Boltzmann statistics. Throughout the layer that holds them, the potential falls linearly from $\psi_s$, with a slope equal to the field $F_d$ that the depletion charge produces at $\psi_s=2\phi_F$. This slope is kept for all gate voltages, and the integral over the layer is extended to infinite depth.

**P5. Small drain voltage.** In the limit $V_{DS}\to0$ the channel is a uniform resistive sheet with a mobility $\mu$ that does not depend on $V_G$. For channel width $W$ and length $L$,

$$I_D=\mu\frac WL|Q_I|V_{DS}. \tag{3}$$

## Proof of the charge control equation

### Step 1: the slope factor

The depletion width at $\psi_s=2\phi_F$ is

$$w=\sqrt{\frac{2\varepsilon_s(2\phi_F)}{q_eN_A}} .$$

Differentiating the square-root law of P3 at the same point gives the depletion capacitance per unit area:

$$C_d=\left.\frac{d|Q_B|}{d\psi_s}\right|_{2\phi_F}=\sqrt{\frac{\varepsilon_sq_eN_A}{2(2\phi_F)}}=\frac{\varepsilon_s}{w}.$$

With $Q_F=\sqrt{2\varepsilon_sq_eN_A(2\phi_F)}$, the tangent is

$$|Q_B|=Q_F+C_d(\psi_s-2\phi_F).$$

The slope factor is defined by

$$n=1+\frac{C_d}{C_{ox}}, \tag{4}$$

so that $C_d=(n-1)C_{ox}$ and $n>1$.

### Step 2: the gate balance in terms of $\psi_{sa}$

Insert the tangent into (2) and write $\psi_s=2\phi_F+(\psi_s-2\phi_F)$. The constant terms combine into

$$V_F=V_{FB}+2\phi_F+\frac{Q_F}{C_{ox}},$$

and the balance becomes

$$V_G-V_F=n(\psi_s-2\phi_F)+\frac{|Q_I|}{C_{ox}}. \tag{5}$$

By definition, $\psi_{sa}$ solves the same equation with $Q_I=0$:

$$V_G-V_F=n(\psi_{sa}-2\phi_F). \tag{6}$$

Hence $V_F$ is the gate voltage at which $\psi_{sa}=2\phi_F$. The linearisation does not shift this voltage, because the tangent and the square-root law coincide at $2\phi_F$.

Subtracting (5) from (6) gives $|Q_I|=nC_{ox}(\psi_{sa}-\psi_s)$. Division by $nC_{ox}\phi_t$ yields

$$q=\frac{\psi_{sa}-\psi_s}{\phi_t}. \tag{7}$$

The normalised charge is therefore the amount, in units of $\phi_t$, by which the electrons lower the surface potential.

### Step 3: the inversion charge in terms of $\psi_s$

In the neutral body the electron density is $n_i^2/N_A$. At a depth $x$ where the potential is $\psi(x)$, Boltzmann statistics gives

$$N(x)=\frac{n_i^2}{N_A}\exp\frac{\psi(x)}{\phi_t}=N_A\exp\frac{\psi(x)-2\phi_F}{\phi_t}.$$

The second form uses $n_i^2/N_A^2=\exp(-2\phi_F/\phi_t)$, which follows from the definition of $\phi_F$. By P4, $\psi(x)=\psi_s-F_dx$, and Gauss's law gives $F_d=q_eN_Aw/\varepsilon_s$. Integration over depth yields

$$|Q_I|=q_eN_A\exp\left(\frac{\psi_s-2\phi_F}{\phi_t}\right)\int_0^\infty\exp\left(-\frac{F_dx}{\phi_t}\right)dx .$$

The integral equals $\phi_t/F_d$. Since $q_eN_A/F_d=\varepsilon_s/w=C_d$,

$$|Q_I|=(n-1)C_{ox}\phi_t\exp\frac{\psi_s-2\phi_F}{\phi_t}. \tag{8}$$

In normalised form,

$$q=\frac{n-1}{n}\exp\frac{\psi_s-2\phi_F}{\phi_t}. \tag{9}$$

### Step 4: elimination of $\psi_s$

The logarithm of (9) is

$$\ln q=\frac{\psi_s-2\phi_F}{\phi_t}-\ln\frac{n}{n-1}.$$

Adding (7) cancels $\psi_s$. Equation (6) then replaces $\psi_{sa}-2\phi_F$ by the gate voltage:

$$q+\ln q=\frac{V_G-V_F}{n\phi_t}-\ln\frac{n}{n-1}. \tag{10}$$

At $q=1$ the left side is 1 and, by definition, $V_G=V_{T0}$. Therefore

$$V_{T0}-V_F=n\phi_t\left[1+\ln\frac{n}{n-1}\right]. \tag{11}$$

Substituting $V_F$ from (11) into (10) gives (1).

The left side of (1) has the derivative $1+1/q>0$ and runs from $-\infty$ to $+\infty$ as $q$ runs from 0 to $\infty$. Each gate voltage thus corresponds to one charge, and $q$ increases strictly with $V_G$. Exponentiating (1) gives $q\exp q=\exp(v+1)$, so the solution can be written with the principal branch $W_0$ of the Lambert function:

$$q=W_0(\exp(v+1)). \tag{12}$$

## Proof of the four positions

### Transconductance ratio

Differentiating (1) with respect to $v$ gives $(1+1/q)\,dq/dv=1$, hence

$$\frac{dq}{dv}=\frac{q}{1+q}. \tag{13}$$

In (3) the factors $\mu$, $W/L$ and $V_{DS}$ do not depend on $V_G$. They cancel in the ratio of $g_m=\partial I_D/\partial V_G$ to $I_D$:

$$\frac{g_m}{I_D}=\frac{d\ln|Q_I|}{dV_G}=\frac{1}{n\phi_t}\,\frac1q\frac{dq}{dv}=\frac{1}{n\phi_t}\,\frac{1}{1+q}. \tag{14}$$

For $q>0$ this is smaller than $1/(n\phi_t)$, and it tends to that value as $q\to0$. The weak-inversion limit is therefore the least upper bound of the ratio. Half of it requires $1+q=2$, so $q=1$, and (1) then gives $v=0$. This proves the first position.

More generally, if $g_m/I_D$ has dropped to a fraction $r$ of its limit, with $0<r<1$, then $q=1/r-1$ and

$$V_G-V_{T0}=n\phi_t\left[\frac1r-2+\ln\frac{1-r}{r}\right].$$

### Curvature

Differentiating (13) once more by the chain rule gives

$$\frac{d^2q}{dv^2}=\frac{d}{dq}\left(\frac{q}{1+q}\right)\frac{dq}{dv}=\frac{1}{(1+q)^2}\,\frac{q}{1+q}=\frac{q}{(1+q)^3}.$$

Restoring the units,

$$\frac{d^2|Q_I|}{dV_G^2}=\frac{C_{ox}}{n\phi_t}\,\frac{q}{(1+q)^3}. \tag{15}$$

The derivative of the last factor with respect to $q$ is

$$\frac{d}{dq}\frac{q}{(1+q)^3}=\frac{1-2q}{(1+q)^4}.$$

It is positive for $q<1/2$ and negative for $q>1/2$. Because $q$ increases strictly with $V_G$, the curvature rises with gate voltage up to $q=1/2$ and falls beyond it. The maximum is $4C_{ox}/(27n\phi_t)$. Equation (14) gives $1/(1+q)=2/3$ there, and (1) gives

$$v=\frac12-1+\ln\frac12=-\frac12-\ln2 .$$

This proves the second position. For an n-channel structure $Q_I$ itself is negative, so the maximum of $d^2|Q_I|/dV_G^2$ is a minimum of $d^2Q_I/dV_G^2$.

The steepest fall of $g_m/I_D$ marks the same point. Indeed,

$$\frac{d}{dv}\frac{1}{1+q}=-\frac{1}{(1+q)^2}\,\frac{q}{1+q}=-\frac{q}{(1+q)^3},$$

which is the negative of the normalised curvature.

### Linear extrapolation

The tangent to $q(v)$ at the point $(v_t,q_t)$ reaches $q=0$ at

$$v_X=v_t-\frac{q_t}{(dq/dv)_t}.$$

By (13) the quotient equals $1+q_t$, and by (1) $v_t=q_t-1+\ln q_t$. Hence

$$v_X=q_t-1+\ln q_t-(1+q_t)=\ln q_t-2. \tag{16}$$

Multiplication by $n\phi_t$ proves the third position. By (3), the current at small drain voltage is proportional to the charge, so the tangent to $I_D(V_G)$ has the same intercept.

The intercept depends on where the tangent is drawn. It coincides with $V_{T0}$ for $q_t=\exp(2)$, lies below $V_{T0}$ for smaller $q_t$ and above it for larger $q_t$. Each doubling of $q_t$ raises it by $n\phi_t\ln2$. Since the logarithm is unbounded, the intercept approaches no finite voltage as $q_t\to\infty$.

The charge $q_X$ actually present at the gate voltage $V_X$ follows from (1) with $v=\ln q_t-2$:

$$q_X\exp q_X=q_t\exp(-1).$$

### Surface potential

Equation (6) places the condition $\psi_{sa}=2\phi_F$ at $V_G=V_F$. Equation (11) places $V_F$ at $n\phi_t[1+\ln(n/(n-1))]$ below $V_{T0}$, which proves the fourth position. The charge at this point follows from (10) with $V_G=V_F$:

$$q+\ln q=-\ln\frac{n}{n-1},\qquad\text{or}\qquad q\exp q=\frac{n-1}{n}. \tag{17}$$

The actual surface potential reaches $2\phi_F$ at a different gate voltage. Setting $\psi_s=2\phi_F$ in (9) gives $q=(n-1)/n$, and (1) then gives

$$v=\frac{n-1}{n}-1-\ln\frac{n}{n-1}=-\frac1n-\ln\frac{n}{n-1}. \tag{18}$$

The two gate voltages differ by $n\phi_t(1-1/n)=(n-1)\phi_t$, and the condition on $\psi_s$ is met at the higher one.

For $1<n\le2$ the point $\psi_{sa}=2\phi_F$ lies below the curvature maximum. In that range $n/(n-1)\ge2$, so its distance from $V_{T0}$ is at least $n\phi_t(1+\ln2)$. This exceeds the distance $n\phi_t(1/2+\ln2)$ of the curvature maximum.

## Conversion between definitions

Two criteria that select the charges $q_1$ and $q_2$ are separated by

$$V_{G2}-V_{G1}=n\phi_t\left[q_2-q_1+\ln\frac{q_2}{q_1}\right]. \tag{19}$$

This follows by subtracting (1) at the two points. If the charges are fixed numbers, as for the curvature and half-ratio criteria, the separation depends on insulator and doping through $n$ alone. A threshold read at the curvature maximum is converted to $V_{T0}$ by adding $n\phi_t(1/2+\ln2)$.

A constant-current criterion also fits this scheme. Equation (3) turns a chosen current $I_c$ at a chosen small $V_{DS}$ into the charge

$$q_c=\frac{I_cL}{\mu WnC_{ox}\phi_tV_{DS}},$$

and the corresponding gate voltage is $V_{T0}+n\phi_t(q_c-1+\ln q_c)$. The criterion coincides with $V_{T0}$ when $I_c=\mu(W/L)nC_{ox}\phi_tV_{DS}$.

## Numerical illustration

Take a silicon nMOS structure at 300 K with slope factor $n=$ 1.1 and an equivalent oxide thickness of 1 nm. The equivalent thickness $t$ is converted by $C_{ox}=\kappa_r\varepsilon_0/t$ with an assumed reference permittivity $\kappa_r=$ 3.9. The static dielectric constant of silicon is 11.7 (300 K, compiled value, Ioffe Institute).

The insulator capacitance is 3.45 µF/cm², and (4) then requires a depletion width $w=\varepsilon_s/[(n-1)C_{ox}]$ of 30.0 nm. The thermal voltage is 25.9 mV, so the voltage scale $n\phi_t$ is 28.4 mV. The weak-inversion limit of $g_m/I_D$ is 35.2 V⁻¹. At $q=1$ the electron sheet density $nC_{ox}\phi_t/q_e$ is 6.13 × 10¹¹ cm⁻².

For the extrapolation, the tangent is drawn at $q_t=$ 20, which by (1) lies 625 mV above $V_{T0}$. The criteria then fall at these gate voltages, with the charge and the transconductance ratio present there:

| Criterion | $V_G-V_{T0}$ (mV) | $q$ | Sheet density (cm⁻²) | $g_m/I_D$ (V⁻¹) |
|---|---|---|---|---|
| $\psi_{sa}=2\phi_F$ | −96.6 | 0.0836 | 5.12 × 10¹⁰ | 32.5 |
| $\psi_s=2\phi_F$ | −94.0 | 0.0909 | 5.57 × 10¹⁰ | 32.2 |
| maximum curvature | −33.9 | 1/2 | 3.06 × 10¹¹ | 23.4 |
| half of the $g_m/I_D$ limit | 0 | 1 | 6.13 × 10¹¹ | 17.6 |
| tangent intercept | 28.3 | 1.55 | 9.53 × 10¹¹ | 13.8 |

The rows are ordered by rising gate voltage. From the first to the last, the threshold of the same model structure shifts by 125 mV through the choice of definition. At $V_{T0}$ the surface potential exceeds $2\phi_F$ by $\phi_t\ln[n/(n-1)]$, which is 62.0 mV.